\section*{Failure of Møller operators and Dollard's modified operators in Coulomb scattering, part 2}

The relative motion of two point charges (reduced mass $m$, SI units) has Hamiltonian
\begin{equation}
H=H_0+\frac{\alpha}{r},\qquad H_0=\frac{\mathbf p^2}{2m},\qquad \alpha=\frac{q_1q_2}{4\pi\varepsilon_0}\neq0 .
\label{eq:H}
\end{equation}
Functions of $k=|\mathbf k|$ multiply $\hat\psi(\mathbf k)=(2\pi)^{-3/2}\int e^{-i\mathbf k\cdot\mathbf x}\psi(\mathbf x)\,d^3x$. Define $v=\hbar k/m$, $E=\hbar^2k^2/2m$, $\eta=m\alpha/\hbar^2k$, $L_t=\operatorname{sgn}(t)\,\eta\ln(4E|t|/\hbar)$, $W(t)=e^{iHt/\hbar}e^{-iH_0t/\hbar}$, $U_D(t)=e^{-iH_0t/\hbar}e^{-iL_t}$ and $W_D(t)=e^{iHt/\hbar}U_D(t)$.

Two statements are proved. (A) For every $\varphi$, $W_D(t)\varphi$ converges in norm to $\Omega_{\rm out/in}\varphi$ as $t\to\pm\infty$; both operators are isometric and satisfy $H\Omega=\Omega H_0$. (B) $W(t)\varphi$ has a norm limit for no $\varphi\neq0$, its matrix elements tend to zero, and for $\lambda>1$
\begin{equation}
\|W(\lambda t)\varphi-W(t)\varphi\|^2\to2\langle\varphi,[1-\cos(\eta\ln\lambda)]\varphi\rangle>0 .
\label{eq:plateau}
\end{equation}
Statement (C) remains: for an $s$-wave packet $\varphi$ with radial function $\sqrt{2/\pi}\int_0^\infty a(k)\sin kr\,dk$, $\Omega_{\rm out/in}\varphi$ has radial function
\begin{equation}
\sqrt{2/\pi}\int_0^\infty a(k)\,e^{\mp i\sigma_0}F_0(\eta,kr)\,dk,\qquad \sigma_0=\arg\Gamma(1+i\eta),
\label{eq:C}
\end{equation}
with $F_0$ the regular Coulomb function, and $S=\Omega_{\rm out}^\dagger\Omega_{\rm in}$ is multiplication by $e^{2i\sigma_0}$.

The tools are, for real $\beta\neq0$ and radial $V$,
\begin{gather}
\int_{-\infty}^\infty e^{-i\beta u^2+iuy}\,du=\sqrt{\frac{\pi}{i\beta}}\;e^{iy^2/4\beta},\label{eq:gauss}\\
\|k^{-1}h\|\le2\,\|rh\| ,\label{eq:hardy}\\
e^{-iH_0t/\hbar}=J_tM_t,\quad M_t=e^{imr^2/2\hbar t},\quad
(J_th)(\mathbf x)=\Big(\frac{m}{i\hbar t}\Big)^{3/2}M_t(\mathbf x)\,\hat h\Big(\frac{m\mathbf x}{\hbar t}\Big),\label{eq:fact}\\
V(r)\,J_t=J_t\,V(v|t|).\label{eq:swap}
\end{gather}

Cook's criterion: a limit exists if the norm of the time derivative is integrable. These norms are $c_0$ for $W\varphi$ and $c$ for $W_D\varphi$. Let $\varphi$ be smooth on a shell $0<k_1\le k\le k_2$, $g_t=e^{-iL_t}\varphi$ (amplitude $ae^{-iL_t}$), $\langle f\rangle=\int|a|^2f\,dk$, primes $d/dk$, $\Lambda=\ln\lambda$, $\varrho(k)$ smooth on the shell, and $C$ independent of $t$. For $t>0$, $\Omega=\Omega_{\rm out}$,
\begin{gather}
c(t)\le\frac{|\alpha|m^2}{2\hbar^3t^2}\Big(2\|r^3g_t\|+\|r^2k^{-1}g_t\|\Big),\label{eq:bound}\\
\|W(t)\varphi-\Omega e^{iL_t}\varphi\|\le\frac{8C|\alpha|m^2}{\hbar^3t},\label{eq:key}\\
\Big|\int\varrho\,e^{i\eta\Lambda}dk\Big|=\Big|\frac{1}{i\Lambda}\int\Big(\frac{\varrho}{\eta'}\Big)'e^{i\eta\Lambda}dk\Big|\le\frac1\Lambda\int\Big|\Big(\frac{\varrho}{\eta'}\Big)'\Big|dk\to0 ,\label{eq:RL}\\
c_0(t)=\frac{\langle\eta^2\rangle^{1/2}}{t}+O(t^{-2}),\label{eq:c0}\\
c(t)=\frac{|\alpha|m^2}{\hbar^3t^2}\Big\|\frac{g_t'}{k^2}-\frac{g_t}{k^3}\Big\|+O\Big(\frac{\ln^5t}{t^3}\Big),\label{eq:lead}\\
\|W_D(t)\varphi-\Omega\varphi\|=\frac{|\alpha|m^2}{\hbar^3t}\Big\|\frac{a'}{k^2}-\frac{a}{k^3}-\frac{ia}{k^2}\Big(L_t'-\frac\eta k\Big)\Big\|+O\Big(\frac{\ln^5t}{t^2}\Big),\label{eq:errD}\\
\|W(t)\varphi-\Omega e^{iL_t}\varphi\|=\frac{|\alpha|m^2}{\hbar^3t}\Big\|\frac{a'}{k^2}-\frac{a}{k^3}+\frac{i\eta a}{k^3}\Big\|+O(t^{-2}).\label{eq:err0}
\end{gather}
The last four are for $s$-waves. Classically, a radial orbit drifts as
\begin{equation}
r-vt\approx-\frac{\alpha}{mv^2}\ln t+{\rm const}=-\frac{\eta}{k}\ln t+{\rm const}.
\label{eq:drift}
\end{equation}

\subsection{The limit in terms of Coulomb waves}

With $\rho=kr$ the radial equation $-(\hbar^2/2m)u''+(\alpha/r)u=Eu$ becomes $d^2F/d\rho^2+(1-2\eta/\rho)F=0$. Consider
\begin{equation}
F_0=\frac{e^{-\pi\eta/2}}{|\Gamma(1+i\eta)|}\,\rho\,I(\rho),\qquad I=\int_0^1e^{i\rho z}\,w^{i\eta}(1-w)^{-i\eta}\,dw,\quad z=1-2w .
\label{eq:F0}
\end{equation}
For $F\propto\rho I$ the equation reads $\rho I_{\rho\rho}+2I_\rho+(\rho-2\eta)I=0$. Acting under the integral, the left side multiplies the integrand by $\rho(1-z^2)+2iz-2\eta$, with $1-z^2=4w(1-w)$. Calling the integrand $j(w)$, direct differentiation gives
\begin{equation}
\frac{d}{dw}\big[w(1-w)j\big]=\big[z+i\eta-2i\rho\,w(1-w)\big]j ,
\end{equation}
and $2i$ times this bracket is exactly that multiplier. The integral is a boundary term, which vanishes because $|j|=1$ and $w(1-w)=0$ at both ends. So $F_0$ solves the equation and vanishes like $\rho$ at the origin. It is real, because $w\to1-w$ maps $j$ to its conjugate.

For the form at large $\rho$, note that $j$ is analytic in the lower half plane and decays there like $e^{2\rho\operatorname{Im}w}$. Deform the path to run from $0$ down to $-i\infty$ and from $1-i\infty$ up to $1$. On the first leg $w=-iq/2\rho$, so $dw=-i\,dq/2\rho$, $e^{i\rho z}=e^{i\rho}e^{-q}$ and $w^{i\eta}=(q/2\rho)^{i\eta}e^{\pi\eta/2}$. On the second leg $w=1-iq/2\rho$, and the same substitutions give the complex conjugate of the first. Using $\Gamma(1+i\eta)=|\Gamma(1+i\eta)|e^{i\sigma_0}$, the exact result is
\begin{align}
F_0&=\frac{1}{2i}\big(e^{i\theta}G-e^{-i\theta}\overline G\big),\qquad\theta=\rho-\eta\ln2\rho+\sigma_0,\label{eq:asym}\\
G&=\frac{1}{\Gamma(1+i\eta)}\int_0^\infty q^{i\eta}e^{-q}\Big(1+\frac{iq}{2\rho}\Big)^{-i\eta}dq .
\end{align}
The derivative of $(1+ix)^{-i\eta}$ with respect to $x\ge0$ has modulus at most $|\eta|e^{\pi|\eta|/2}$, so $|(1+ix)^{-i\eta}-1|\le|\eta|e^{\pi|\eta|/2}x$ and $G-1=O(1/\rho)$. Derivatives with respect to $\eta$ bring factors $\ln q$, which remain integrable, or $\ln(1+ix)$, of modulus at most $x$; the operator $\rho\,\partial_\rho$ brings a factor $x$. Every $k$-derivative of $G-1$ is therefore $O(1/r)$ on the shell, and $F_0=\sin\theta+O(1/\rho)$.

Let $a$ be smooth with support in $[k_1,k_2]$, with speeds $v_1,v_2$ at the ends, and set
\begin{equation}
\Psi_t(r)=\sqrt{2/\pi}\int a\,e^{-i\sigma_0}F_0(\eta,kr)\,e^{-iEt/\hbar}dk .
\label{eq:Psi}
\end{equation}
One elementary estimate is used repeatedly: if a phase $\Phi(k)$ has $|\Phi'|\ge N$ on the support, one integration by parts gives $|\int Ae^{i\Phi}dk|\le\int(|A'|/N+|A\Phi''|/N^2)\,dk$. The phases in \eqref{eq:Psi} are $\Phi_\pm=\pm kr-\hbar k^2t/2m$, with $\Phi_\pm'=\pm r-vt$ and $|\Phi''_\pm|=\hbar|t|/m$, and the amplitudes have $A'=O(\ln r)$ at large $r$.

First, $\Psi_t=e^{-iHt/\hbar}\Psi_0$. For $r>2v_2|t|$ both phases have $N=r/2$, so $\Psi_t=O(\ln r/r)$ is square integrable. The radial operator and $i\hbar\partial_t$ both replace $a$ by $Ea$, which is an amplitude of the same kind, so both results are square integrable and equal. The three-dimensional function $\Psi_t/r$ is bounded at the origin, so its Laplacian contains no delta function and $\alpha/r$ times it is square integrable; its Laplacian is then square integrable and it lies in the domain of $H$. Hence $\frac{d}{dt}e^{iHt/\hbar}\Psi_t=0$.

Second, $\|\Psi_t-U_D(t)\varphi\|\to0$ as $t\to+\infty$. Both functions are sums of an outgoing and an incoming term. For $r>2v_2t$ each is $O(\ln r/r)$, and the squared norm of that region tends to zero. For $r<v_1t/2$ both phases have $N=v_1t/2$, and for the incoming terms $N\ge v_1t$ at all $r$; these pieces are $O(\ln t/t)$ on a length of order $t$, with squared norm $O(\ln^2t/t)$. (For $r$ below a fixed length one uses \eqref{eq:F0} directly, whose $k$-derivative is bounded, with the phase $-Et/\hbar$.) There remain the outgoing terms for $v_1t/2\le r\le2v_2t$. There $e^{-i\sigma_0}$ cancels the $\sigma_0$ in $\theta$. With $\beta=\hbar t/2m$ and $\kappa=mr/\hbar t$, completing the square gives $\Phi_+=\beta\kappa^2-\beta(k-\kappa)^2$, and the difference of the two terms is, up to a factor of constant modulus,
\begin{equation}
\int A\,e^{-i\beta(k-\kappa)^2}dk,\qquad A=a\,e^{-i\eta\ln2kvt}\big[e^{-i\eta\ln(r/vt)}G-1\big].
\label{eq:A}
\end{equation}
Write $A(k)=(2\pi)^{-1/2}\int\tilde A(y)e^{iky}dy$ and apply \eqref{eq:gauss}: the integral equals $\sqrt{\pi/i\beta}\,(2\pi)^{-1/2}\int\tilde Ae^{i\kappa y}e^{iy^2/4\beta}dy$. Replacing the last exponential by $1$ gives $\sqrt{\pi/i\beta}\,A(\kappa)$, and the error is at most a constant times $\beta^{-3/2}\int y^2|\tilde A|\,dy$. The Schwarz inequality with weight $(1+k_1^2y^2)^{-1/2}$ bounds this integral by a constant times $\|A''\|+k_1\|A'''\|=O(\ln^3t)$. At $k=\kappa$ one has $vt=r$, the logarithm in the bracket of \eqref{eq:A} vanishes, and $A(\kappa)=O(1/r)=O(1/t)$. Both contributions are $O(t^{-3/2}\ln^3t)$ and their squared norm over a length of order $t$ vanishes. This is the step in which the spatial logarithm $\ln2kr$ of the stationary wave becomes the temporal logarithm $\ln(4Et/\hbar)$.

It follows that $\|\Psi_0-W_D(t)\varphi\|\to0$, so $\Omega_{\rm out}\varphi=\Psi_0$. For $t\to-\infty$ the stationary point lies in the incoming term, which carries $e^{-i\sigma_0}e^{+i\eta\ln2kr}$; the factor $e^{-iL_t}=e^{+i\eta\ln2kv|t|}$ matches it, and the amplitude must be $ae^{+i\sigma_0}$. This proves \eqref{eq:C}. Comparing the two signs, $\Omega_{\rm in}a=\Omega_{\rm out}(ae^{2i\sigma_0})$, and $\Omega_{\rm out}^\dagger\Omega_{\rm out}=1$ gives $S=e^{2i\sigma_0}$.

\subsection{Convention, limits and range of validity}

The constant in the logarithm is a convention. Adding $\operatorname{sgn}(t)\gamma(k)$ to $L_t$, with any real $\gamma$, multiplies $\Omega_{\rm out}$ on the right by $e^{-i\gamma}$, $\Omega_{\rm in}$ by $e^{+i\gamma}$, and $S$ by $e^{2i\gamma}$. This factor is the same for all directions and all partial waves at a given energy; the choice $4E|t|/\hbar$ is the one that yields $\arg\Gamma(1+i\eta)$.

For $\alpha\to0$, or for packets at high energy, $\eta\to0$ and the plateau \eqref{eq:plateau} shrinks like $\langle\eta^2\rangle\ln^2\lambda$, but it is nonzero for every $\alpha\ne0$. For packets reaching down to $k=0$ the limit (A) still exists, but the norms in \eqref{eq:bound} contain inverse powers of $k$ and are finite only if the amplitude vanishes fast enough at $k=0$; where they diverge, the estimates here give no rate.

The failure comes from the tail of the potential and not from the singularity at the origin. Let $|V|\le|\alpha|/r$ everywhere and $|V|\le C r^{-1-\epsilon}$ at large $r$. By \eqref{eq:fact} and \eqref{eq:swap}, $\|Ve^{-iH_0t/\hbar}\varphi\|\le\|V(vt)\varphi\|+\|V(vt)(M_t-1)\varphi\|$. The first term is $O(t^{-1-\epsilon})$ on the shell and the second is $O(t^{-2})$ by \eqref{eq:hardy}, so Cook's criterion holds for $W(t)$ itself. A screened Coulomb potential is in this class. In the other direction, for a tail $r^{-\mu}$ with $\mu<1$ a classical estimate gives a displacement from the free orbit growing as $t^{1-\mu}$ and an uncompensated potential energy of order $t^{-\mu-1}t^{1-\mu}=t^{-2\mu}$. On this estimate a phase built from $V(vt)$ alone suffices only for $\mu>\frac12$.

\subsection{A radial packet: electron on proton}

The numerical check evaluates $W(t)\varphi$ and $W_D(t)\varphi$ by diagonalizing $H$ on a radial grid of 1931 points in a box of $63.54$ nm, and evaluates $\Omega\varphi$ separately from \eqref{eq:C} and \eqref{eq:F0}. The model is \eqref{eq:H} with $m=9.104425\times10^{-31}$ kg and $\alpha=-2.307078\times10^{-28}$ J\,m. The natural scales are $a_\mu=\hbar^2/m|\alpha|=0.052947$ nm and $\tau=ma_\mu^2/\hbar=0.024202$ fs. The amplitude is
\begin{equation}
a(k)=(2\pi\Delta k^2)^{-1/4}e^{-(k-k_0)^2/4\Delta k^2},
\end{equation}
with $k_0=1/a_\mu=18.887$ nm$^{-1}$ and $\Delta k=1.8887$ nm$^{-1}$, so that $E_0=2.17869\times10^{-18}$ J $=13.598$ eV, $v_0=2.18769\times10^6$ m/s, $\eta(k_0)=-1$, $\langle\eta\rangle=-1.0103$ and $\Delta\eta=0.1043$. It is cut at $4.722$ and $33.052$ nm$^{-1}$, where it has fallen to $7.8\times10^{-7}$ of its peak. Statements (A) and (B) hold for it as for any state; the rates were derived for smooth amplitudes, from which this one differs only at the level of the cut. At the last time, $15.489$ fs, the fastest component has travelled $(33.052/18.887)\times2.18769\times10^6\times15.489\times10^{-15}$ m $=59.3$ nm and is inside the box. The grid gives $E_{1s}=-2.178686\times10^{-18}$ J, which agrees with the exact $-\hbar/2\tau=-E_0$, and the state built from \eqref{eq:C} has norm $1.0000000$.

\paragraph{Cook integrands.} At $15.489$ fs the ordinary integrand is $6.558\times10^{-2}$ fs$^{-1}$, so $c_0t=1.0158$, against $\langle\eta^2\rangle^{1/2}=(1.0103^2+0.1043^2)^{1/2}=1.0157$ from \eqref{eq:c0}. The Dollard integrand is $8.04\times10^{-4}$ fs$^{-1}$, which is $1.8\%$ below the leading form \eqref{eq:lead}, $8.18\times10^{-4}$ fs$^{-1}$; at $7.745$ fs it is $3.2\%$ below, and the test demands $5\%$ at these two times. The bound \eqref{eq:bound} holds at all five times but is loose: it is $0.121$ fs$^{-1}$ at $15.489$ fs, about $150$ times the integrand, and multiplied by $t$ it gives $1.9$. What bounds the error is its integral from $t$ to infinity, which is larger because the bracket keeps growing with $\ln t$: it is about $2.4$, above the trivial bound $2$ on the distance of two unit vectors. It proves convergence and says nothing useful about the error at these times, for which \eqref{eq:errD} is needed.

\paragraph{Convergence and its absence.} The columns give the Dollard error from the grid and from \eqref{eq:errD}, then the distances between times $t$ and $2t$ for $W$ and for $W_D$.
\begin{center}
\begin{tabular}{ccccc}
$t$/fs & grid & \eqref{eq:errD} & $W$ & $W_D$\\
0.968 & 0.1536 & 0.1663 & 0.6982 & 0.0697\\
1.936 & 0.0854 & 0.0898 & 0.6913 & 0.0386\\
3.872 & 0.0472 & 0.0485 & 0.6896 & 0.0215\\
7.745 & 0.0258 & 0.0262 & 0.6891 & 0.0118\\
15.489 & 0.01404 & 0.01416 & &
\end{tabular}
\end{center}
The grid error lies below the prediction by $1.6\%$ and $0.8\%$ of the prediction at the last two times, where the test allows $8\%$. Its size can be estimated by hand. At $t=15.489$ fs $=640\,\tau$, $4E_0t/\hbar=2t/\tau=1280$ and $L_t(k_0)=-\ln1280=-7.1546$. For $\eta=-1$, $L_t'-\eta/k=(7.1546-2+1)/k_0=0.3259$ nm, the width is $\|a'\|=1/2\Delta k=0.2647$ nm, and $v_0t=33.885$ nm. For real $a$ the real and imaginary parts in \eqref{eq:errD} add in quadrature; freezing $k$ at $k_0$ and dropping $a/k^3$ gives $(0.2647^2+0.3259^2)^{1/2}/33.885=0.0124$, which is $12\%$ below the full value $0.01416$.

The ordinary distance falls only from $0.6982$ to $0.6891$ and approaches the plateau, for which \eqref{eq:plateau} with $\lambda=2$ gives $0.68894$; the grid value at $7.745$ fs is $0.68914$. To second order in the spread, $\langle\cos(\eta\ln2)\rangle\approx\cos(1.0103\ln2)\,e^{-(0.1043\ln2)^2/2}=0.76466\times0.99739=0.76266$, and $(2-2\times0.76266)^{1/2}=0.6890$. The mechanism \eqref{eq:err0} is tested directly: at $15.489$ fs the distance $\|W\varphi-\Omega e^{iL_t}\varphi\|$ is $0.00862$ on the grid and $0.00864$ predicted. With the potential replaced by $\alpha e^{-r/D}/r$, $D=0.1059$ nm, the distance between $3.872$ fs and twice that time drops from $0.6896$ to $9.3\times10^{-7}$, although the singularity at the origin is unchanged.

\paragraph{The turning phase.} By \eqref{eq:key}, $\langle\Omega\varphi,W(t)\varphi\rangle$ follows $\langle e^{iL_t}\rangle$. The grid phases at the five times are $+1.838$, $+1.158$, $+0.473$, $-0.216$ and $-0.907$ rad, steps of $-0.68$ to $-0.69$ rad per doubling, near $\eta(k_0)\ln2=-0.693$. At the last time the grid gives modulus $0.8694$ and phase $-0.9073$ rad, the prediction $0.8705$ and $-0.9015$ rad. Over a factor $16$ in time the modulus falls only from $0.958$ to $0.869$: within the propagated interval the failure shows as a rotation, and the vanishing of matrix elements is barely begun. Linearizing $L_t$ about $k_0$ gives $|\langle e^{iL_t}\rangle|\approx e^{-(L_t'\Delta k)^2/2}$ with $L_t'(k_0)=[\ln(4E_0t/\hbar)-2]/k_0$, so this element becomes small only when $\ln(4E_0t/\hbar)-2$, which is $5.15$ at the last time, is well above $k_0/\Delta k=10$, where this estimate still gives $e^{-1/2}=0.61$. The overlap of the states at two times $t$ and $\lambda t$ carries only the phase $\eta\ln\lambda$ and needs $\ln\lambda\gtrsim1/\Delta\eta=9.6$. Evaluated from the formula alone, with no propagation, the limiting overlap of $W(t)\varphi$ and $W(\lambda t)\varphi$, $|\langle e^{i\eta\ln\lambda}\rangle|$, is $0.516$, $0.106$ and $9.8\times10^{-6}$ for $\lambda=10^5$, $10^{10}$ and $10^{30}$, under the bounds $0.707$, $0.353$ and $0.118$ from \eqref{eq:RL}. The weight of the bound states in $W(t)\varphi$ tends to zero. For a bound state $b$ of energy $E_b$ the intertwining relation gives $e^{-iH_0s/\hbar}\Omega^\dagger b=e^{-iE_bs/\hbar}\Omega^\dagger b$, and $H_0$ has no eigenvectors, so $\Omega^\dagger b=0$; the weight is then at most the square of the left side of \eqref{eq:key}. On the grid the total weight of the negative-energy states at $15.489$ fs is $1\times10^{-15}$.

\paragraph{Drift and scattering phase.} For the exact evolution of $\Omega\varphi$, \eqref{eq:drift} averaged over $|a|^2$ predicts that $\langle r\rangle-\langle v\rangle t$ grows by $-\langle\eta/k\rangle\ln2=0.0379$ nm per doubling of $t$. This is a leading-order classical estimate, not a consequence of (A), since norm convergence does not control the unbounded operator $r$. Between $7.745$ and $15.489$ fs the grid gives $0.0373$ nm, $1.5\%$ below the estimate; the attracted electron runs ahead of the free one. Finally $\sigma_0(k_0)=0.30164$ rad, and the packet average $\langle e^{2i\sigma_0}\rangle$ has modulus $0.9996$ and phase $0.5928$ rad. The grid value of $\langle W_D(t)\varphi,W_D(-t)\varphi\rangle$ at $15.489$ fs has modulus $0.9998$ and phase $0.6132$ rad, a difference of $0.020$ in the complex plane. Because $H$ and $a$ are real, $W_D(-t)\varphi$ is the conjugate of $W_D(t)\varphi$ and has the same error, so the difference cannot exceed $2\times0.01404=0.028$; it reflects the finite time and falls at least as fast as the $\ln t/t$ of \eqref{eq:errD}.

\section*{Computed values}
\begin{verbatim}
m = 9.104425e-31 kg, alpha = -2.307078e-28 J m
a_mu = 0.052947 nm, tau = 0.024202 fs
k0 = 18.8870 nm^-1, Delta k = 1.8887 nm^-1, cuts 4.722, 33.052 nm^-1
E0 = 2.17869e-18 J = 13.5983 eV, v0 = 2.18769e+06 m/s
eta(k0) = -1.0000, <eta> = -1.0103, spread = 0.1043
cut amplitude/peak = 7.81e-07, box = 63.54 nm, grid points = 1931
grid E(1s) = -2.178686e-18 J, E(2s) = -5.446715e-19 J
Hardy ratio at s=0.55: 3.6364 (bound 4); |Omega phi| = 1.0000000
Cook integrand (fs^-1): t/fs, ordinary, Dollard, Dollard leading, Dollard bound
   0.968 1.0780e+00 1.3980e-01 1.5548e-01 1.7193e+01
   1.936 5.2796e-01 3.8027e-02 4.1584e-02 4.9446e+00
   3.872 2.6271e-01 1.0589e-02 1.1201e-02 1.4334e+00
   7.745 1.3120e-01 2.9306e-03 3.0267e-03 4.1681e-01
  15.489 6.5580e-02 8.0389e-04 8.1834e-04 1.2123e-01
Dollard error |WD phi - Omega phi|: t/fs, grid, predicted
   0.968 0.15364 0.16633
   1.936 0.08539 0.08977
   3.872 0.04716 0.04854
   7.745 0.02582 0.02624
  15.489 0.01404 0.01416
<Omega phi, W phi>: t/fs, modulus, phase/rad; predicted modulus, phase; L_t(k0)/rad
   0.968 0.9581 +1.8379; 0.9714 +1.8881; -4.3820
   1.936 0.9463 +1.1575; 0.9522 +1.1891; -5.0752
   3.872 0.9256 +0.4725; 0.9288 +0.4910; -5.7683
   7.745 0.8995 -0.2164; 0.9013 -0.2059; -6.4615
  15.489 0.8694 -0.9073; 0.8705 -0.9015; -7.1546
|W phi - Omega e^(iL) phi| at 15.489 fs: grid 0.00862, predicted 0.00864
predicted plateau of |W(2t)phi - W(t)phi| = 0.68894
Cauchy distance t -> 2t: t/fs, ordinary, Dollard
   0.968 0.69819 0.06974
   1.936 0.69131 0.03860
   3.872 0.68959 0.02146
   7.745 0.68914 0.01183
bound-state weight of W phi at 15.489 fs = 1.0e-15
|<exp(i eta ln lam)>| at lam = 1e+05: 5.164e-01, bound 0.707
|<exp(i eta ln lam)>| at lam = 1e+10: 1.056e-01, bound 0.353
|<exp(i eta ln lam)>| at lam = 1e+30: 9.842e-06, bound 0.118
drift of <r>-<v>t, 7.745 -> 15.489 fs: grid 0.03728 nm, predicted 0.03786 nm
sigma0(k0) = 0.30164 rad
<S> grid: modulus 0.9998, phase 0.6132 rad
<exp(2i sigma0)>: modulus 0.9996, phase 0.5928 rad
Yukawa range 0.1059 nm: |W(2t)phi - W(t)phi| at t = 3.872 fs = 9.3e-07
\end{verbatim}
